Equal Wavevectors Do Not Make an Effective-Mass Junction Transparent

An electron leaves the InP side of a transistor junction and enters a layer in which its effective mass is half as large. Suppose that the band edges are placed so that its wavevector is the same on both sides. The wave has the same wavelength before and after the plane of the junction. Is there anything left for it to reflect from?

**The belief and its appeal**

The belief is that equal wavevectors guarantee perfect transmission. It has a sound origin. At a potential step with a single mass throughout, the transmission probability is

T = 4k₁k₂/(k₁ + k₂)²,

and k₁ = k₂ gives T = 1. The picture is persuasive too: two sinusoids of equal wavelength join with no kink.

That smooth join is where the argument fails when the masses differ. Take a unit incident wave, with the junction at x = 0:

ψ₁ = exp(ik₁x) + r exp(−ik₁x), ψ₂ = t exp(ik₂x).

If ψ and its slope ψ′ are both made continuous, equal k gives 1 + r = t and 1 − r = t, so r = 0 and t = 1. But a wave of amplitude A carries the flux |A|²ħk/m. The outgoing flux divided by the incoming flux is then

(ħk/m₂)/(ħk/m₁) = m₁/m₂.

For m₁ = 0.08 and m₂ = 0.04, in electron masses, the ratio is 2. Two electrons would leave for each one that arrives. The smooth join is not an allowed solution.

**Conditions that conserve current**

Take parabolic bands, normal incidence and no extra potential concentrated at the interface. With a position-dependent mass, the usual envelope equation is

−(ħ²/2)(ψ′/m)′ + Vψ = Eψ.

Both sides are thick, and E lies above both band edges. Integrate from −η to +η across the junction:

(ψ′/m) at +η − (ψ′/m) at −η = (2/ħ²) ∫ (V − E)ψ dx.

The integrand is finite, so the right side vanishes as η → 0, and ψ′/m is continuous. The envelope ψ is continuous as well, since a jump in it would put an infinite spike in ψ′/m.

The current is j = ħ Im(ψ*ψ′/m). Its derivative follows from the product rule and the envelope equation:

j′ = ħ Im[|ψ′|²/m + (2/ħ²)(V − E)|ψ|²] = 0,

because both terms in the bracket are real. Since ψ and ψ′/m are continuous, j is also the same on the two sides of the junction.

In each band E = V + ħ²k²/(2m), so the group velocity is

v = (1/ħ) dE/dk = ħk/m.

Continuity of ψ gives 1 + r = t. Continuity of ψ′/m gives (ik₁/m₁)(1 − r) = (ik₂/m₂)t, or, after multiplication by ħ/i,

v₁(1 − r) = v₂t.

Insert t = 1 + r and collect the terms in r:

v₁ − v₂ = r(v₁ + v₂).

Therefore

r = (v₁ − v₂)/(v₁ + v₂), t = 1 + r = 2v₁/(v₁ + v₂).

Transmission is a ratio of fluxes, so |t|² must be multiplied by the ratio of velocities:

T = (v₂/v₁)|t|² = 4v₁v₂/(v₁ + v₂)².

Subtracting from one,

1 − T = [(v₁ + v₂)² − 4v₁v₂]/(v₁ + v₂)² = [(v₁ − v₂)/(v₁ + v₂)]² = r².

The right side is zero if v₁ = v₂ and positive otherwise. Under the stated conditions, equal group velocities are both sufficient and necessary for T = 1. Equal masses turn equal v into equal k, which explains why the belief works for an ordinary step.

For equal k and unequal masses, put v₁ = ħk/m₁ and v₂ = ħk/m₂, cancel (ħk)², and multiply numerator and denominator by m₁²m₂²:

T = 4m₁m₂/(m₁ + m₂)² < 1.

**Why velocity takes the place of wavevector**

Define a stretched coordinate by dy = m dx. Then d/dx = m d/dy, so ψ′/m = dψ/dy and (ψ′/m)′ = m d²ψ/dy². The envelope equation becomes

d²ψ/dy² + [2(E − V)/(ħ²m)]ψ = 0.

The local velocity obeys v² = 2(E − V)/m, so this is

d²ψ/dy² + (v/ħ)²ψ = 0.

If v is constant, exp(ivy/ħ) solves the equation everywhere and there is no reflected wave, whatever the shape of m(x).

A numerical case shows the contrast. At an incident energy of 0.05 eV, let the mass fall linearly from 0.08 to 0.04 over 4 nm, with a bump 0.03 exp[−(x/2 nm)²] added at the centre of the ramp. With V(x) chosen to keep v constant, a lattice calculation gives T = 1.0000. With V(x) chosen to keep k constant, it gives T = 0.849.

**Four steps at one energy**

Keep the masses 0.08 and 0.04 and the incident energy E₁ = 0.05 eV, measured from the band edge of side 1. Let U be the band edge of side 2 on the same scale. The kinetic energies are E₁ and E₁ − U.

Equal k requires m₁E₁ = m₂(E₁ − U), hence

U = E₁(1 − m₁/m₂) = 0.05 × (1 − 2) = −0.05 eV.

Equal v requires E₁/m₁ = (E₁ − U)/m₂, hence

U = E₁(1 − m₂/m₁) = 0.05 × (1 − 0.5) = +0.025 eV.

The two requirements have opposite signs. The lighter side needs a lower edge to match wavevectors and a higher edge to match velocities.

At equal k, both wavevectors are 0.324 nm⁻¹, while the velocities are 4.69 and 9.38 in units of 10⁷ cm/s. Then

r = (1 − 2)/(1 + 2) = −0.333, t = 0.667, T = 2 × (2/3)² = 0.889.

One electron in nine is reflected. At equal v, the wavevector drops by half, to 0.162 nm⁻¹, and T = 1.

With a flat edge, U = 0, the wavevectors differ by a factor √2 and yet T = 0.971, higher than at equal k.

The fourth step is a drop of 0.25 eV, for which T = 0.695. Here

v₂²/v₁² = (m₁/m₂)(E₁ + 0.25 eV)/E₁ > 1

at every incident energy, so the velocities never match. The wavevectors do match once, when 0.08E₁ = 0.04(E₁ + 0.25 eV), at E₁ = 0.25 eV, and T there is again 0.889. As E₁ grows, v₂/v₁ falls towards √2, and T rises towards a parabolic-band limit of 0.971 without reaching it.

These values were tested against a lattice form of the Hamiltonian in which no interface condition is imposed. For all four steps the lattice gives the same T to four decimals.

**What current conservation does not decide**

Current conservation alone does not prove the velocity rule. Consider, for real nonzero a,

ψ₂ = aψ₁, ψ₂′/m₂ = ψ₁′/(a m₁).

The factors a and 1/a cancel in ψ*ψ′/m, so current is conserved for any such a. Matching now gives

t = a(1 + r), a v₂t = v₁(1 − r).

Divide the first by a and the second by v₁, then add:

2 = t(1/a + a v₂/v₁), so t = 2a v₁/(v₁ + a²v₂),

T = (v₂/v₁)t² = 4a²v₁v₂/(v₁ + a²v₂)².

Perfect transmission now requires v₁ = a²v₂. If a² = m₂/m₁, this reads ħk₁/m₁ = ħk₂/m₁, and equal wavevectors are perfect after all.

That value of a belongs to another Hermitian kinetic operator, −(ħ²/2)m^(−1/2)(d²/dx²)m^(−1/2). Set φ = ψ/√m, and its equation becomes φ″ = −k²φ, with φ and φ′ continuous. Its lattice version gives T = 1.0000 at the equal-k step and 0.889 at the equal-v step, the reverse of the earlier result. The velocity rule therefore rests on a continuous envelope, a = 1, as well as on conserved current.

A two-band model supports that choice when both materials share one interband coupling P. With e the energy above the local conduction edge and G the local gap, its Hamiltonian gives e(e + G) = P²k². The ratio of the valence to the conduction component is s = Pk/(e + G). Both components are continuous because P is uniform. Near the edge e ≈ P²k²/G, so 1/m is proportional to 1/G, and s ≈ Pk/G is proportional to k/m. The continuity of ψ and ψ′/m is recovered.

**The model beside a real junction**

The mass 0.08 and gap 1.35 eV are rough values for InP, the wider-gap side of many radio-frequency transistor junctions. The layer's mass of 0.04 and the 0.25 eV drop are typical in size of narrow-gap layers grown on InP; the steps for equal k and equal v are model choices. The energy 0.05 eV is close to the zero-temperature Fermi energy, 0.046 eV, of InP doped to 10¹⁸ cm⁻³. Many contacts are doped more heavily.

The largest change computed here comes from the electrons' spread in direction and energy. For a smooth junction plane, the wavevector along the plane is conserved. An energy E∥ of parallel motion on side 1 becomes E∥m₁/m₂ = 2E∥ on side 2, and the energy left for normal motion there is

E₁ − U − 2E₁ sin²θ.

On the equal-v step this vanishes when sin²θ = 0.025/0.10, at θ = 30°. Beyond that angle reflection is total; at 20°, T is still 0.984.

Averaging over the electrons that carry a small-bias current at 300 K, with the density fixed at 10¹⁸ cm⁻³, gives a mean T of 0.26 for the equal-v step and 0.76 for the equal-k step. The step that is perfect for normal incidence at 0.05 eV is the poorer contact for the whole population, because its raised edge, together with the extra energy taken up by parallel motion, turns many electrons back. The 0.25 eV drop gives 0.60. These averages use parabolic bands; with energy-dependent masses taken from the two-band dispersion, the three values rise to about 0.27, 0.82 and 0.64. They also depend on doping: at 10¹⁹ cm⁻³, with parabolic bands, they are 0.42, 0.60 and 0.83, so the 0.25 eV drop becomes the best of the three. Velocity matching is thus a design rule for a beam narrow in energy and direction. At oblique incidence it is the velocity components normal to the plane that must match; on the flat edge they do so at sin²θ = 1/3, θ = 35°, where T = 1.

At the sizes chosen first in each case, the other corrections are smaller:

- In the two-band model with gaps 1.35 and 0.675 eV, the equal-v step still gives T = 1. Equal k moves to U = −0.041 eV with T = 0.914, and the 0.25 eV drop gives 0.758 in place of 0.695.
- Grading the equal-k junction linearly over 1 nm changes T from 0.889 to 0.893. The change is small only because 1 nm is far below the 19 nm wavelength: grading over 5 nm gives 0.96 and over 10 nm 0.999, and grading the 0.25 eV drop over 5 nm raises its T from 0.695 to 0.97.
- A field of 0.02 MV/cm that accelerates the electron over the first 10 nm behind the equal-v step lowers T from 1 to 0.994. A retarding field of the same size and length reflects much more, giving T = 0.90. Stronger junction fields need their own calculation.

Tunnelling through a thin layer has not been computed, and its effect need not be small. Under the equal-v step, the amplitude of an electron with E₁ near zero decays over 6.2 nm. With InP on its far side as well, a layer whose thickness is comparable to that length, or smaller, would let an appreciable share of the turned-back electrons tunnel through, which the thick-layer averages leave out.

The remaining values are in the numerical output. For the electron in the opening question, the unchanged wavelength hides a doubling of speed. Its wave cannot keep both its amplitude and its flux across the plane, and the reflected wave makes up the difference.

Numbers as computed

```
InP-side mass 0.08, layer mass 0.04 (electron masses)
incident energy 0.050 eV, k1 = 0.3240 1/nm, v1 = 4.689 1e7 cm/s
equal k: U = -0.0500 eV, k2 = 0.3240 1/nm, v2 = 9.378 1e7 cm/s
  r = -0.3333, t = 0.6667, R = 0.1111, T = 0.8889, lattice T = 0.8889
equal v: U = 0.0250 eV, k2 = 0.1620 1/nm, v2 = 4.689 1e7 cm/s
  r = -0.0000, t = 1.0000, R = 0.0000, T = 1.0000, lattice T = 1.0000
flat edge: U = 0.0000 eV, k2 = 0.2291 1/nm, v2 = 6.631 1e7 cm/s
  r = -0.1716, t = 0.8284, R = 0.0294, T = 0.9706, lattice T = 0.9706
0.25 eV drop: U = -0.2500 eV, k2 = 0.5612 1/nm, v2 = 16.243 1e7 cm/s
  r = -0.5520, t = 0.4480, R = 0.3047, T = 0.6953, lattice T = 0.6953
mass left out of condition, equal k: r = 0.0000, outgoing/incoming flux = 2.0000
other ordering, a^2 = 0.500: T(equal k) = 1.0000, T(equal v) = 0.8889
uneven profile: T(constant v) = 1.0000, T(constant k) = 0.8490
0.25 eV drop: equal k at E1 = 0.2500 eV, T = 0.8889; parabolic upper limit of T = 0.9706
two-band model, gaps 1.350 and 0.675 eV:
  equal v: U = 0.0250 eV, T = 1.0000
  equal k: U = -0.0413 eV, T = 0.9144
  0.25 eV drop: T = 0.7582
equal-v step at 20 degrees: T = 0.9841; total reflection beyond 30.0 degrees
at 300 K: kT = 0.0259 eV; density 1.0e+18 cm^-3: Fermi level 0.0304 eV
zero-temperature Fermi energy 0.0456 eV
  mean T, equal k: 0.76 (Fermi), 0.74 (Maxwell)
  mean T, equal v: 0.26 (Fermi), 0.18 (Maxwell)
  mean T, flat edge: 0.48 (Fermi), 0.48 (Maxwell)
  mean T, 0.25 eV drop: 0.60 (Fermi), 0.52 (Maxwell)
equal-k step graded over 1.0 nm: T = 0.8927
equal-v step, then 0.02 MV/cm over 10 nm (0.020 eV): T = 0.9945
amplitude decay length under equal-v step at E1 = 0: 6.17 nm
```
